**Second-order conduction-edge shift from random screened donors**

The program tests the formula ΔE₂ = −4πnmλ³/ε² in Hartree atomic units, where n is the donor density, m the effective mass, λ the screening length and ε the dielectric constant. It asserts that the formula agrees with momentum-space quadrature and with the second-order scattering length from the radial Schrödinger equation. In a small periodic box, it asserts that plane-wave diagonalization averaged over 500 random donor arrangements agrees with the second-order sum over the same plane waves. Further assertions cover the large-box limit, the mean mass of an ellipsoidal valley, the effect of a changed energy denominator, and the density exponents +1/2 (degenerate) and −1/2 (nondegenerate) for screening by carriers. In this small box with its truncated set of plane waves, an ordered donor array gives about 23% of the random-donor shift. That ratio is specific to the box, where the random-donor shift is only about a quarter of the infinite-volume value. For silicon with 10²⁰ cm⁻³ phosphorus donors and rough typical parameters, the output gives λ = 0.565 nm and a shift of −13.7 meV. Taken one at a time, higher-order scattering by one donor, Lindhard screening and 300 K screening each make this donor term larger in magnitude, up to about −20 meV. Lowering only the initial level gives −10.2 meV, but this is not a bound on the shift: lowering the intermediate states consistently as well cancels most of that change. A static estimate of electron exchange and correlation with long-wavelength screening is about −113 meV, which is much too large in magnitude. Dynamic screening gives about −43 meV, roughly three times the donor term, so the donor term is not the whole movement of the band edge.

## Numerical check

```python
"""
Result under test (Hartree atomic units):
    shift = -4 pi n m lam^3 / eps^2
is the mean second-order shift of the k=0 conduction state caused by
independently placed donors with potential -exp(-r/lam)/(eps r).
n: donor density, m: effective mass, eps: dielectric constant,
lam = 1/kappa: screening length, a = eps/m: effective Bohr radius,
W: rms donor potential, E_lam = 1/(2 m lam^2): localization energy.
The mean potential is zero by neutrality. The example is Si:P.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

HA_MEV = 1000 * const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
KT_300 = const.k * 300 / const.physical_constants["Hartree energy"][0]


def shift_formula(n, lam, m, eps):
    return -4 * np.pi * n * m * lam**3 / eps**2


def shift_integral(n, kappa, m, eps, lowering=0.0, screening=None):
    """Second-order sum over momentum transfer, by quadrature."""
    def integrand(t):
        q = kappa * t
        k2 = kappa**2 * (screening(q) if screening else 1.0)
        v = -4 * np.pi / (eps * (q*q + k2))
        return kappa * q*q * v*v / (q*q / (2*m) + lowering)
    low = quad(integrand, 0, 1, epsabs=0, epsrel=1e-8, limit=400)[0]
    high = quad(integrand, 1, np.inf, epsabs=0, epsrel=1e-8, limit=400)[0]
    return -n * (low + high) / (2 * np.pi**2)


# --- Radial integral, variance and changed energy denominator ---
for n, lam, m, eps in [(0.01, 0.7, 0.4, 3.0), (0.02, 1.9, 1.3, 7.0)]:
    formula = shift_formula(n, lam, m, eps)
    assert abs(shift_integral(n, 1/lam, m, eps) / formula - 1) < 1e-6
    variance = n * quad(lambda r: 4*np.pi*r*r
                        * (np.exp(-r/lam) / (eps*r))**2, 0, np.inf)[0]
    assert abs(variance / (2*np.pi*n*lam/eps**2) - 1) < 1e-6
    assert abs(-variance * 2*m*lam**2 / formula - 1) < 1e-6
    lowering = 0.3
    factor = (1 + np.sqrt(2*m*lowering) * lam)**-2
    changed = shift_integral(n, 1/lam, m, eps, lowering)
    assert abs(changed / (formula * factor) - 1) < 1e-6

# --- Diagonalization with random donors in a periodic box ---
# Units m = eps = lam = 1; donor charge g is weak. Averaging the energies
# for +g and -g removes odd orders.
box, donors, g = 6.0, 8, 0.2
idx = np.array([(i, j, k) for i in range(-3, 4) for j in range(-3, 4)
                for k in range(-3, 4) if i*i + j*j + k*k <= 9])
G = 2 * np.pi * idx / box
kinetic = np.sum(G**2, axis=1) / 2
dG2 = np.sum((G[:, None, :] - G[None, :, :])**2, axis=2)
kernel = -4 * np.pi * g / (dG2 + 1) / box**3
np.fill_diagonal(kernel, 0.0)


def even_shift(positions):
    phase = np.exp(-1j * G @ positions.T)
    potential = kernel * (phase @ phase.conj().T)
    plus = np.linalg.eigvalsh(np.diag(kinetic) + potential)[0]
    minus = np.linalg.eigvalsh(np.diag(kinetic) - potential)[0]
    return (plus + minus) / 2 / g**2


rng = np.random.default_rng(7)
samples = np.array([even_shift(box * rng.random((donors, 3)))
                    for _ in range(500)])
mean_diag = samples.mean()
error_diag = samples.std(ddof=1) / np.sqrt(len(samples))
nz = kinetic > 0
mean_theory = -donors / box**6 * np.sum(
    (4*np.pi / (2*kinetic[nz] + 1))**2 / kinetic[nz])
# Allow four standard errors plus 1% for fourth order in the potential.
assert abs(mean_diag - mean_theory) < 4*error_diag + 0.01*abs(mean_theory)
assert error_diag < 0.05 * abs(mean_theory)
ordered_sites = box / 2 * np.array([(i, j, k) for i in (0, 1)
                                    for j in (0, 1) for k in (0, 1)])
ordered = even_shift(ordered_sites)
assert abs(ordered) < 0.5 * abs(mean_diag)


# --- Sum over box momenta tends to the infinite-volume formula ---
def box_sum(length, nmax):
    x = (2*np.pi*np.arange(-nmax, nmax + 1) / length)**2
    q2 = x[:, None, None] + x[None, :, None] + x[None, None, :]
    q2 = q2[q2 > 0]
    return -np.sum((4*np.pi / (q2 + 1))**2 * 2 / q2) / length**3


extrapolated = 2 * box_sum(40.0, 52) - box_sum(20.0, 26)
# Remaining inverse-volume term and momentum cutoff are below 1%.
box_ratio = extrapolated / shift_formula(1, 1, 1, 1)
assert abs(box_ratio - 1) < 0.01


# --- Zero-energy scattering by one donor; lengths in units of lam ---
def radial_end(strength, end=40.0):
    r0 = 1e-7
    sol = solve_ivp(
        lambda r, y: [y[1], -2*strength*np.exp(-r)/r * y[0]],
        (r0, end), [r0 - strength*r0**2, 1 - 2*strength*r0],
        method="DOP853", rtol=1e-11, atol=1e-13)
    return sol.y[0, -1], sol.y[1, -1]


def scattering_length(strength):
    u, du = radial_end(strength)
    return 40.0 - u / du


ap, am = scattering_length(0.01), scattering_length(-0.01)
first_coeff = (ap - am) / 0.02
second_coeff = (ap + am) / 2 / 0.01**2
assert abs(first_coeff + 2) < 2e-3
assert abs(second_coeff + 2) < 4e-3
binding_ratio = brentq(lambda s: radial_end(s)[1], 0.6, 1.1, xtol=1e-6)

# --- Ellipsoidal valley: full integral against the angular mean mass ---
mt, ml = 0.19, 0.92
s = np.sqrt(1 - mt/ml)
m_bar = mt * np.arctanh(s) / s
x, w = np.polynomial.legendre.leggauss(80)
angle, wa = (x + 1) * np.pi / 4, w * np.pi / 4
u, wu = (x + 1) / 2, w / 2
q = np.tan(angle)[:, None]
energy = q**2 / 2 * ((1 - u**2)/mt + u**2/ml)[None, :]
measure = q**2 / np.cos(angle)[:, None]**2 * wa[:, None] * wu[None, :]
ellipsoid = -np.sum(measure * (4*np.pi/(q**2 + 1))**2 / energy)
ellipsoid /= 2 * np.pi**2
assert abs(ellipsoid / shift_formula(1, 1, m_bar, 1) - 1) < 1e-6

# --- Screening by carriers in six valleys ---
valleys, eps = 6, 11.7
m_dos = (ml * mt**2)**(1/3)


def carriers(eta, kT):
    """Density and its derivative with chemical potential."""
    t = np.linspace(0, np.sqrt(max(eta, 0) + 45), 20001)
    z = (t*t - eta) / 2
    occupation = (1 - np.tanh(z)) / 2
    slope = 1 / (4 * np.cosh(z)**2)
    pref = valleys * (2*m_dos*kT)**1.5 / (2*np.pi**2)
    dt = t[1] - t[0]
    return (pref * np.sum(2*t*t*occupation) * dt,
            pref * np.sum(2*t*t*slope) * dt / kT)


def degenerate(n):
    kf = (3*np.pi**2*n/valleys)**(1/3)
    ef = kf**2 / (2*m_dos)
    return kf, ef, np.sqrt(4*np.pi/eps * 1.5*n/ef)


def density_slope(eta):
    logs = []
    for e in (eta - 0.1, eta + 0.1):
        n, dn = carriers(e, KT_300)
        value = shift_integral(n, np.sqrt(4*np.pi*dn/eps), m_bar, eps)
        logs.append((np.log(n), np.log(-value)))
    return (logs[1][1] - logs[0][1]) / (logs[1][0] - logs[0][0])


slope_deg, slope_nondeg = density_slope(60.0), density_slope(-8.0)
assert abs(slope_deg - 0.5) < 0.01
assert abs(slope_nondeg + 0.5) < 0.01
n_test, dn_test = carriers(60.0, KT_300)
assert abs(np.sqrt(4*np.pi*dn_test/eps)/degenerate(n_test)[2] - 1) < 1e-3

# --- Worked example: Si:P with fully ionized donors ---
n_cm = 1e20
to_au = 1e-21 * BOHR_NM**3
n = n_cm * to_au
kf, ef, kappa = degenerate(n)
lam, a_eff = 1/kappa, eps/m_bar
shift = shift_formula(n, lam, m_bar, eps)
assert abs(shift_integral(n, kappa, m_bar, eps) / shift - 1) < 1e-6
W = np.sqrt(2*np.pi*n*lam) / eps
E_lam = 1 / (2*m_bar*lam**2)
ratio = lam / a_eff

higher = 2*np.pi*n/m_bar * lam * (
    scattering_length(ratio) + 2*ratio + 2*ratio**2)
lowered = brentq(lambda d: d + shift_integral(n, kappa, m_bar, eps, d),
                 1e-9, 2*abs(shift))


def lindhard(q):
    y = q / (2*kf)
    return 0.5 + (1 - y*y)/(4*y) * np.log(abs((1 + y)/(1 - y)))


shift_lind = shift_integral(n, kappa, m_bar, eps, screening=lindhard)
eta300 = brentq(lambda e: carriers(e, KT_300)[0]/n - 1, -10, 30)
lam300 = 1 / np.sqrt(4*np.pi/eps * carriers(eta300, KT_300)[1])
shift300 = shift_formula(n, lam300, m_bar, eps)
lattice_nm, valley_position = 0.543, 0.85
q_x = (1 - valley_position) * 2*np.pi / lattice_nm * BOHR_NM
tail = quad(lambda t: 1/(1 + t*t)**2, q_x/kappa, np.inf)[0]
tail /= quad(lambda t: 1/(1 + t*t)**2, 0, np.inf)[0]
exchange = -2*kf / (np.pi*eps)
screened_x = -2/(np.pi*eps) * quad(
    lambda k: k*k/(k*k + kappa**2), 0, kf, epsabs=0)[0]
hole = -kappa/(np.pi*eps) * quad(lambda t: 1/(1 + t*t), 0, np.inf)[0]

print("TESTS")
print(f"random donors, diagonalization: {mean_diag:.5f} Ha/g^2")
print(f"  standard error: {error_diag:.5f} Ha/g^2")
print(f"random donors, second-order sum: {mean_theory:.5f} Ha/g^2")
print(f"ordered donors, diagonalization: {ordered:.5f} Ha/g^2")
print(f"extrapolated box sum / formula: {box_ratio:.4f}")
print(f"scattering length, 1st-order coefficient: {first_coeff:.4f}")
print(f"scattering length, 2nd-order coefficient: {second_coeff:.4f}")
print(f"first bound state at lam/a: {binding_ratio:.4f}")
print(f"density exponent, degenerate: {slope_deg:.3f}")
print(f"density exponent, nondegenerate: {slope_nondeg:.3f}")
print("EXAMPLE Si:P, rough typical inputs")
print(f"donor density: {n_cm:.1e} cm^-3; eps: {eps}; valleys: {valleys}")
print(f"transverse, longitudinal mass: {mt}, {ml} m_e")
print(f"mean mass for shift: {m_bar:.4f} m_e")
print(f"density-of-states mass: {m_dos:.4f} m_e")
print(f"Fermi wave vector: {kf/BOHR_NM:.3f} nm^-1")
print(f"Fermi energy: {ef*HA_MEV:.1f} meV")
print(f"kappa: {kappa/BOHR_NM:.3f} nm^-1")
print(f"screening length: {lam*BOHR_NM:.4f} nm")
print(f"effective Bohr radius: {a_eff*BOHR_NM:.3f} nm")
print(f"effective Hartree: {m_bar/eps**2*HA_MEV:.2f} meV")
print(f"n lam^3: {n*lam**3:.5f}")
print(f"rms potential W: {W*HA_MEV:.1f} meV")
print(f"localization energy E_lam: {E_lam*HA_MEV:.1f} meV")
print(f"lam/a: {ratio:.3f}; W/E_lam: {W/E_lam:.3f}")
print(f"SECOND-ORDER SHIFT: {shift*HA_MEV:.2f} meV = {shift:.3e} Ha")
for scale in (0.5, 2.0):
    value = shift_integral(n, kappa/scale, m_bar, eps)
    print(f"shift at {scale} lam, same n: {value*HA_MEV:.2f} meV"
          f"; lam/a: {scale*ratio:.3f}")
print("DENSITY TABLE: n (cm^-3), lam (nm), shift (meV), lam/a, W/E_lam")
for density in (5e19, 1e20, 2e20):
    nd = density * to_au
    ld = 1 / degenerate(nd)[2]
    sd = shift_integral(nd, 1/ld, m_bar, eps)
    wd = np.sqrt(2*np.pi*nd*ld)/eps * 2*m_bar*ld**2
    print(f"{density:.1e}  {ld*BOHR_NM:.4f}  {sd*HA_MEV:.2f}"
          f"  {ld/a_eff:.3f}  {wd:.3f}")
print("NEGLECTED EFFECTS at 1e20 cm^-3")
print(f"one donor, third and higher orders: {higher*HA_MEV:.2f} meV")
print(f"shift with only initial level lowered: {-lowered*HA_MEV:.2f} meV")
print(f"shift with Lindhard screening: {shift_lind*HA_MEV:.2f} meV")
print(f"thermal energy at 300 K: {KT_300*HA_MEV:.2f} meV")
print(f"screening length at 300 K: {lam300*BOHR_NM:.4f} nm")
print(f"shift with 300 K screening: {shift300*HA_MEV:.2f} meV")
print(f"lattice constant: {lattice_nm} nm; valley at {valley_position} of G-X")
print(f"valley-to-X distance: {q_x/BOHR_NM:.3f} nm^-1")
print(f"share of shift from larger q: {100*tail:.1f} %")
print(f"bare exchange at valley bottom: {exchange*HA_MEV:.1f} meV")
print(f"static screened exchange: {screened_x*HA_MEV:.1f} meV")
print(f"static Coulomb hole: {hole*HA_MEV:.1f} meV")
print("all tests passed")
```

Printed output:

```
TESTS
random donors, diagonalization: -0.11732 Ha/g^2
  standard error: 0.00193 Ha/g^2
random donors, second-order sum: -0.11742 Ha/g^2
ordered donors, diagonalization: -0.02666 Ha/g^2
extrapolated box sum / formula: 0.9948
scattering length, 1st-order coefficient: -2.0002
scattering length, 2nd-order coefficient: -2.0003
first bound state at lam/a: 0.8399
density exponent, degenerate: 0.500
density exponent, nondegenerate: -0.500
EXAMPLE Si:P, rough typical inputs
donor density: 1.0e+20 cm^-3; eps: 11.7; valleys: 6
transverse, longitudinal mass: 0.19, 0.92 m_e
mean mass for shift: 0.3041 m_e
density-of-states mass: 0.3214 m_e
Fermi wave vector: 0.790 nm^-1
Fermi energy: 74.0 meV
kappa: 1.770 nm^-1
screening length: 0.5649 nm
effective Bohr radius: 2.036 nm
effective Hartree: 60.45 meV
n lam^3: 0.01802
rms potential W: 73.3 meV
localization energy E_lam: 392.7 meV
lam/a: 0.277; W/E_lam: 0.187
SECOND-ORDER SHIFT: -13.69 meV = -5.031e-04 Ha
shift at 0.5 lam, same n: -1.71 meV; lam/a: 0.139
shift at 2.0 lam, same n: -109.52 meV; lam/a: 0.555
DENSITY TABLE: n (cm^-3), lam (nm), shift (meV), lam/a, W/E_lam
5.0e+19  0.6340  -9.68  0.311  0.176
1.0e+20  0.5649  -13.69  0.277  0.187
2.0e+20  0.5032  -19.36  0.247  0.198
NEGLECTED EFFECTS at 1e20 cm^-3
one donor, third and higher orders: -6.51 meV
shift with only initial level lowered: -10.16 meV
shift with Lindhard screening: -18.18 meV
thermal energy at 300 K: 25.85 meV
screening length at 300 K: 0.6031 nm
shift with 300 K screening: -16.66 meV
lattice constant: 0.543 nm; valley at 0.85 of G-X
valley-to-X distance: 1.736 nm^-1
share of shift from larger q: 18.8 %
bare exchange at valley bottom: -61.9 meV
static screened exchange: -3.7 meV
static Coulomb hole: -108.9 meV
all tests passed
```
